# Residual stress and modulus of a low-k film from bulge data: a numerical check

```python
"""Bulge test of a long clamped membrane.
Result under test:
  p = 2*sigma*h*w/a^2 + 4*E*h*w^3/(3*(1-nu^2)*a^4)
p pressure, w centre deflection, h thickness, a half-width, b half-length,
sigma residual transverse stress, E Young modulus, nu Poisson ratio,
M = E/(1-nu^2) plane-strain modulus. SI units inside, engineering units printed.
Synthetic data come from a discrete elastic chain with exact geometry.
"""
import numpy as np
import sympy as sp
from scipy.integrate import trapezoid
from scipy.optimize import brentq, root
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

h, a, b = 1.0e-6, 1.0e-3, 5.0e-3
E, nu, sigma = 8.0e9, 0.25, 60.0e6
M = E / (1 - nu**2)
noise_w = 0.1e-6
pressures = np.linspace(1.5e3, 15.0e3, 10)


def bulge_pressure(w):
    return 2*sigma*h*w/a**2 + 4*E*h*w**3/(3*(1 - nu**2)*a**4)


def bulge_deflection(p):
    return brentq(lambda w: bulge_pressure(w) - p, 0, a, xtol=1e-15)


# Plane-strain modulus from the three-dimensional Hooke law:
# unknowns are the stresses s_x, s_y and the strain e_z, with s_z = 0.
strain_x = 1e-3
hooke = np.array([[1/E, -nu/E, 0], [-nu/E, 1/E, 0], [-nu/E, -nu/E, -1]])
stress_x, stress_y, _ = np.linalg.solve(hooke, [strain_x, 0, 0])
assert abs(stress_x/strain_x/M - 1) < 1e-10


def chain_deflection(p, n=40):
    """Equilibrium of half the strip as n elastic links; lengths in units of a."""
    load, stiffness = p*a/(sigma*h), M/sigma
    grid = np.linspace(0, 1, n + 1)

    def coordinates(q):
        return np.r_[0, q[n:], 1], np.r_[q[:n], 0]

    def imbalance(q):
        x, z = coordinates(q)
        dx, dz = np.diff(x), np.diff(z)
        length = np.hypot(dx, dz)
        tension = 1 + stiffness*(length*n - 1)
        fx, fz = tension*dx/length, tension*dz/length
        force_z = np.r_[fz[0] + load*dx[0]/2,
                        np.diff(fz) + load*(x[2:] - x[:-2])/2]
        force_x = np.diff(fx) + load*(z[:-2] - z[2:])/2
        return np.r_[force_z, force_x]

    guess = bulge_deflection(p)/a*(1 - grid**2)
    answer = root(imbalance, np.r_[guess[:n], grid[1:n]], method="hybr", tol=1e-11)
    assert np.max(np.abs(imbalance(answer.x))) < 1e-8
    return a*answer.x[0]


w_chain = np.array([chain_deflection(p) for p in pressures])
w_formula = np.array([bulge_deflection(p) for p in pressures])
assert abs(w_formula[0]/w_chain[0] - 1) < 1e-3
assert np.all(np.abs(w_formula/w_chain - 1) < (w_chain/a)**2 + 5e-4)

# Small-deflection series of the circular-arc law (p*a/h as function of t = w/a).
t, S, Q = sp.symbols("t S Q", positive=True)
arc_law = 2*t/(1 + t**2)*(S + Q*((1 + t**2)*sp.atan(t)/t - 1))
arc_series = sp.expand(sp.series(arc_law, t, 0, 6).removeO())
assert sp.simplify(arc_series.coeff(t, 1) - 2*S) == 0
assert sp.simplify(arc_series.coeff(t, 3) - sp.Rational(4, 3)*(Q - 3*S/2)) == 0


def design(w, arc):
    """Columns multiplying sigma and M in the pressure law."""
    if arc:
        r = w/a
        first = h/a*2*r/(1 + r**2)
        return np.column_stack([first, first*((1 + r**2)*np.arctan(r)/r - 1)])
    return np.column_stack([2*h*w/a**2, 4*h*w**3/(3*a**4)])


def fit(w, p, arc=False):
    """Weighted fit; deflection noise is turned into pressure noise by dp/dw."""
    X = design(w, arc)
    value = np.linalg.lstsq(X, p, rcond=None)[0]
    for _ in range(4):
        slope = 2*value[0]*h/a**2 + 4*value[1]*h*w**2/a**4
        scale = slope*noise_w
        Y = X/scale[:, None]
        value = np.linalg.lstsq(Y, p/scale, rcond=None)[0]
    return value, np.sqrt(np.diag(np.linalg.inv(Y.T @ Y)))


rng = np.random.default_rng(12)
w_data = np.round((w_chain + noise_w*rng.normal(size=10))*1e6, 2)*1e-6
simple, simple_error = fit(w_data, pressures)
arc_fit, arc_error = fit(w_data, pressures, arc=True)
simple_clean, _ = fit(w_chain, pressures)
arc_clean, _ = fit(w_chain, pressures, arc=True)
truth = np.array([sigma, M])
assert np.all(np.abs(arc_clean/truth - 1) < 2e-3)
assert np.all(np.abs(simple_clean/truth - 1) < 0.03)
assert simple_clean[1] < M - 1.5*sigma
assert np.all(np.abs(simple - simple_clean) < 4*simple_error)
assert np.all(np.abs(arc_fit - truth) < 4*arc_error)

# Spread over repeated noisy data sets against the quoted standard errors.
trials = np.array([fit(w_chain + noise_w*rng.normal(size=10), pressures)[0]
                   for _ in range(600)])
spread = trials.std(axis=0, ddof=1)
assert np.all(np.abs(spread/simple_error - 1) < 0.15)
assert np.all(np.abs(trials.mean(axis=0) - simple_clean) < 0.3*spread)

# Recovery by hand from the third and the last data point.
i, j = 2, 9
ratio_i, ratio_j = pressures[i]/w_data[i], pressures[j]/w_data[j]
slope_two = (ratio_j - ratio_i)/(w_data[j]**2 - w_data[i]**2)
intercept_two = ratio_i - slope_two*w_data[i]**2
sigma_two, M_two = intercept_two*a**2/(2*h), 3*a**4*slope_two/(4*h)
assert abs(sigma_two/sigma - 1) < 0.1 and abs(M_two/M - 1) < 0.15


# Bending: centre deflection of a clamped strip relative to a pure membrane.
def bending_factor(k):
    return 1 - 2/k*np.tanh(k/2)


def bending_factor_grid(k, m=401):
    step = 2/(m + 1)
    one, two = np.ones(m - 1), np.ones(m - 2)
    second = (np.diag(one, 1) + np.diag(one, -1) - 2*np.eye(m))/step**2
    fourth = (6*np.eye(m) - 4*np.diag(one, 1) - 4*np.diag(one, -1)
              + np.diag(two, 2) + np.diag(two, -2))
    fourth[0, 0] = fourth[-1, -1] = 7
    return np.linalg.solve(fourth/step**4/k**2 - second, 2*np.ones(m))[m//2]


assert abs(bending_factor(20) - bending_factor_grid(20)) < 5e-4
D = M*h**3/12
s = np.linspace(0, 1, 20001)


def clamped_deflection(p):
    def mismatch(N):
        k = a*np.sqrt(N/D)
        edge = (np.exp(k*(s - 1)) - np.exp(-k*(s + 1)))/(1 - np.exp(-2*k))
        strain = 0.5*(p*a/N)**2*trapezoid((s - edge)**2, s)
        return N - h*(sigma + M*strain)
    N = brentq(mismatch, h*sigma, 10*h*sigma)
    return p*a**2/(2*N)*bending_factor(a*np.sqrt(N/D))


w_bending = np.array([clamped_deflection(p) for p in pressures])
bending_fit, _ = fit(w_bending, pressures)
k_flat = a*np.sqrt(h*sigma/D)
assert bending_fit[0] > sigma


# Finite length: linear centre deflection relative to an infinite strip;
# tension_ratio is longitudinal over transverse tension.
def length_factor(aspect, tension_ratio=1.0):
    n = np.arange(30)
    odd = 2*n + 1
    arg = odd*np.pi*aspect/(2*np.sqrt(tension_ratio))
    return 1 - 32/np.pi**3*np.sum((-1.0)**n/odd**3/np.cosh(arg))


def length_factor_grid(aspect, tension_ratio, cells=20):
    def second(m):
        return diags([1, -2, 1], [-1, 0, 1], shape=(m, m))*cells**2
    mx, my = 2*cells - 1, 2*aspect*cells - 1
    operator = (kron(second(mx), identity(my))
                + tension_ratio*kron(identity(mx), second(my)))
    field = spsolve((-operator).tocsc(), 2*np.ones(mx*my))
    return field.reshape(mx, my)[mx//2, my//2]


for r in (1.0, 0.6):
    assert abs(length_factor(2, r) - length_factor_grid(2, r)) < 1e-3


# Elastic energy released when the transverse stress relaxes at fixed
# longitudinal strain, from the biaxial Hooke law.
def energy_density(sx, sy):
    return (sx**2 + sy**2 - 2*nu*sx*sy)/(2*E)


for sy in (sigma, 0.3*sigma):
    released = energy_density(sigma, sy) - energy_density(0, sy - nu*sigma)
    assert abs(released/(sigma**2/(2*M)) - 1) < 1e-10

toughness = 3.0
w_top = w_chain[-1]
stress_top = sigma + 2*M*w_top**2/(3*a**2)
thermal_slope = E/(1 - nu)*1.0e-5


def show(label, pair, error=None):
    text = f"{label}: sigma {pair[0]/1e6:.2f} MPa, M {pair[1]/1e9:.3f} GPa"
    if error is not None:
        text += f"; std errors {error[0]/1e6:.2f} MPa, {error[1]/1e9:.3f} GPa"
    print(text)


print(f"h {h*1e6:.1f} um, a {a*1e3:.1f} mm, b {b*1e3:.1f} mm")
print(f"E {E/1e9:.2f} GPa, nu {nu:.2f}; deflection noise {noise_w*1e6:.2f} um")
show("input values", truth)
print(f"law: linear coefficient {2*sigma*h/a**2*1e-6:.2f} Pa/um")
print(f"law: cubic coefficient {4*M*h/(3*a**4)*1e-18:.6f} Pa/um^3")
print("p (kPa) | w data (um) | w chain, no noise (um) | w simple law (um)")
for p, wd, wc, wf in zip(pressures, w_data, w_chain, w_formula):
    print(f"{p/1e3:5.1f} | {wd*1e6:6.2f} | {wc*1e6:7.3f} | {wf*1e6:7.3f}")
print(f"two points: p/w = {ratio_i*1e-6:.3f} and {ratio_j*1e-6:.3f} Pa/um")
print(f"two points: w^2 = {w_data[i]**2*1e12:.2f} and {w_data[j]**2*1e12:.2f} um^2")
print(f"two points: slope {slope_two*1e-18:.6f} Pa/um^3")
print(f"two points: intercept {intercept_two*1e-6:.3f} Pa/um")
show("two-point result", (sigma_two, M_two))
show("simple weighted fit", simple, simple_error)
show("arc weighted fit", arc_fit, arc_error)
show("spread of 600 simple fits", spread)
print(f"E from simple fit, nu 0.25: {simple[1]*(1-nu**2)/1e9:.3f} GPa")
print(f"E from arc fit, nu 0.25: {arc_fit[1]*(1-nu**2)/1e9:.3f} GPa")
print(f"E from arc fit, nu 0.20: {arc_fit[1]*(1-0.20**2)/1e9:.3f} GPa")
print(f"E from arc fit, nu 0.30: {arc_fit[1]*(1-0.30**2)/1e9:.3f} GPa")
show("simple fit, noise-free chain", simple_clean)
show("arc fit, noise-free chain", arc_clean)
print(f"M - 3 sigma/2: {(M-1.5*sigma)/1e9:.3f} GPa")
show("simple fit, noise-free strip with bending", bending_fit)
print(f"bending parameter k {k_flat:.1f}; deflection loss {100*(1-bending_factor(k_flat)):.3f} %")
print(f"end effect on linear deflection, b/a=5: {100*(1-length_factor(5)):.4f} %")
print(f"end effect on linear deflection, b/a=2: {100*(1-length_factor(2)):.2f} %")
print(f"stress drift for 10 ppm/K expansion mismatch: {thermal_slope/1e6:.3f} MPa/K")
print(f"largest w/a {w_top/a:.4f}; edge slope 2w/a {2*w_top/a:.4f}")
print(f"mean membrane stress at top pressure, edge bending not included: {stress_top/1e6:.1f} MPa")
print(f"delamination energy release on wafer {sigma**2*h/(2*M):.3f} J/m^2")
print(f"long-slit energy release, flat window {sigma**2*a/M:.0f} J/m^2")
print(f"assumed round toughness {toughness:.1f} J/m^2")
print(f"flaw length scale, flat film {M*toughness/sigma**2*1e6:.1f} um")
print(f"flaw length scale, top pressure {M*toughness/stress_top**2*1e6:.1f} um")
print("no test failed")
```

Printed output:

```
h 1.0 um, a 1.0 mm, b 5.0 mm
E 8.00 GPa, nu 0.25; deflection noise 0.10 um
input values: sigma 60.00 MPa, M 8.533 GPa
law: linear coefficient 120.00 Pa/um
law: cubic coefficient 0.011378 Pa/um^3
p (kPa) | w data (um) | w chain, no noise (um) | w simple law (um)
  1.5 |  12.32 |  12.324 |  12.323
  3.0 |  23.85 |  23.745 |  23.733
  4.5 |  33.94 |  33.863 |  33.829
  6.0 |  42.78 |  42.709 |  42.646
  7.5 |  50.64 |  50.475 |  50.378
  9.0 |  57.24 |  57.364 |  57.229
 10.5 |  63.48 |  63.546 |  63.371
 12.0 |  69.02 |  69.155 |  68.937
 13.5 |  74.28 |  74.292 |  74.031
 15.0 |  79.14 |  79.036 |  78.730
two points: p/w = 132.587 and 189.538 Pa/um
two points: w^2 = 1151.92 and 6263.14 um^2
two points: slope 0.011142 Pa/um^3
two points: intercept 119.752 Pa/um
two-point result: sigma 59.88 MPa, M 8.357 GPa
simple weighted fit: sigma 59.88 MPa, M 8.436 GPa; std errors 0.15 MPa, 0.059 GPa
arc weighted fit: sigma 59.82 MPa, M 8.596 GPa; std errors 0.16 MPa, 0.060 GPa
spread of 600 simple fits: sigma 0.16 MPa, M 0.059 GPa
E from simple fit, nu 0.25: 7.909 GPa
E from arc fit, nu 0.25: 8.059 GPa
E from arc fit, nu 0.20: 8.253 GPa
E from arc fit, nu 0.30: 7.823 GPa
simple fit, noise-free chain: sigma 60.06 MPa, M 8.373 GPa
arc fit, noise-free chain: sigma 60.00 MPa, M 8.532 GPa
M - 3 sigma/2: 8.443 GPa
simple fit, noise-free strip with bending: sigma 60.42 MPa, M 8.548 GPa
bending parameter k 290.5; deflection loss 0.689 %
end effect on linear deflection, b/a=5: 0.0801 %
end effect on linear deflection, b/a=2: 8.90 %
stress drift for 10 ppm/K expansion mismatch: 0.107 MPa/K
largest w/a 0.0790; edge slope 2w/a 0.1581
mean membrane stress at top pressure, edge bending not included: 95.5 MPa
delamination energy release on wafer 0.211 J/m^2
long-slit energy release, flat window 422 J/m^2
assumed round toughness 3.0 J/m^2
flaw length scale, flat film 7.1 um
flaw length scale, top pressure 2.8 um
no test failed
```
